# Equal-area ring sampling of weak collisions in Monte Carlo ion transport: a program that tests the result

```python
# Result under test: with density * pi * p_max^2 * step = 1, drawing one atom
# per ring k = 0, 1, 2 at impact parameter p = p_max*sqrt(k+u), u uniform on
# [0,1) and independent for each ring, keeps the mean atomic density.
# p: impact parameter (nm); step: free path (nm); T: energy transfer (eV).
# Example: Ni ion in fcc Ni, Ziegler-Biersack-Littmark universal potential.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.stats import ks_2samp

rng = np.random.default_rng(12345)
Z = 28
mass_u = 58.693
lattice = 0.352            # nm, rough
energy = 5000.0            # eV, ion energy in the laboratory
slow_energy = 1000.0       # eV
temperature = 300.0        # K
debye_temperature = 450.0  # K, rough

density = 4 / lattice**3
step = density ** (-1 / 3)
p_max = 1 / np.sqrt(np.pi * density * step)
reach = np.sqrt(3) * p_max
bohr = const.physical_constants["Bohr radius"][0] * 1e9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
charge = Z * Z * coulomb
screen_length = 0.8854 * bohr / (2 * Z**0.23)
weights = (0.18175, 0.50986, 0.28022, 0.02817)
decays = (3.19980, 0.94229, 0.40290, 0.20162)


def zbl(r):
    x = r / screen_length
    return charge / r * sum(c * np.exp(-d * x) for c, d in zip(weights, decays))


def bare(r):
    return charge / r


def cm_angle(p, lab_energy, potential=zbl, nodes=100):
    """Centre-of-mass scattering angle for equal masses."""
    p = np.atleast_1d(np.asarray(p, float))
    e_cm = lab_energy / 2
    low, high = p.copy(), p + charge / e_cm
    for _ in range(60):
        mid = (low + high) / 2
        outside = 1 - potential(mid) / e_cm - (p / mid) ** 2 > 0
        high = np.where(outside, mid, high)
        low = np.where(outside, low, mid)
    nearest = high
    x, w = np.polynomial.legendre.leggauss(nodes)
    phi = (x + 1) * np.pi / 4
    s = np.sin(phi)[None, :]
    radial = (1 - potential(nearest[:, None] / s) / e_cm
              - (p / nearest)[:, None] ** 2 * s**2)
    integral = (np.cos(phi) / np.sqrt(radial)) @ (w * np.pi / 4)
    return np.pi - 2 * p / nearest * integral


def transfer(p, lab_energy, nodes=100):
    return lab_energy * np.sin(cm_angle(p, lab_energy, nodes=nodes) / 2) ** 2


def shell_loss(lab_energy, inner, outer, nodes=100):
    """Mean loss per step from uniformly distributed atoms in a shell."""
    x, w = np.polynomial.legendre.leggauss(100)
    p = inner + (outer - inner) * (x + 1) / 2
    values = 2 * np.pi * p * transfer(p, lab_energy, nodes)
    return density * step * (outer - inner) / 2 * np.sum(w * values)


def ring_losses(lab_energy, nodes=100):
    return np.array([shell_loss(lab_energy, p_max * np.sqrt(k),
                                p_max * np.sqrt(k + 1), nodes)
                     for k in range(3)])


# Scattering integral against the Coulomb formula and a real trajectory.
p_test = np.array([0.01, 0.05, 0.15])
coulomb_angle = 2 * np.arctan(charge / (energy * p_test))
assert np.allclose(cm_angle(p_test, energy, bare), coulomb_angle, rtol=1e-7)


def motion(_, y):
    r = np.hypot(y[0], y[1])
    force = charge * sum(c * np.exp(-d * r / screen_length)
                         * (1 / r**2 + d / (screen_length * r))
                         for c, d in zip(weights, decays))
    return [y[2], y[3], force * y[0] / r, force * y[1] / r]


p_orbit = p_max * np.sqrt(1.5)
speed = np.sqrt(energy)    # unit reduced mass, kinetic energy = energy/2
orbit = solve_ivp(motion, (0, 3 / speed), [-1.5, p_orbit, speed, 0],
                  method="DOP853", rtol=1e-11, atol=1e-12)
orbit_angle = np.arctan2(orbit.y[3, -1], orbit.y[2, -1])
integral_angle = cm_angle(p_orbit, energy)[0]
assert abs(orbit_angle / integral_angle - 1) < 1e-4

# Averages over the sampling rule against integrals over area.
u_grid = (np.arange(4000) + 0.5) / 4000
angles = np.array([cm_angle(p_max * np.sqrt(k + u_grid), energy)
                   for k in range(3)])
T_rule = energy * np.sin(angles / 2) ** 2
mean_rule = T_rule.mean(axis=1)
mean_area = ring_losses(energy)
assert np.allclose(mean_rule, mean_area, rtol=1e-4)
shift = np.max(np.abs(ring_losses(energy, 200) - mean_area))
assert shift < 1e-3
total = mean_area.sum()
deflection = np.degrees(angles.mean(axis=1) / 2)   # equal masses, laboratory

# Two wrong rules.
linear_loss = sum(transfer(p_max * (k + u_grid), energy).mean()
                  for k in range(3))
diluted_loss = transfer(reach * np.sqrt(u_grid), energy).mean()
assert linear_loss > 1.2 * total and diluted_loss < 0.5 * total

# Geometric counting around tracks.
table_p = np.linspace(1e-5, reach, 4000)
table_T = transfer(table_p, energy)


def tally(distance):
    near = distance < reach
    T = np.zeros_like(distance)
    T[near] = np.interp(distance[near], table_p, table_T)
    ring = np.floor((distance / p_max) ** 2)
    counts = np.stack([(ring == k).sum(axis=1) for k in range(3)], axis=1)
    losses = np.stack([np.where(ring == k, T, 0).sum(axis=1)
                       for k in range(3)], axis=1)
    return counts, losses, distance[near]


tracks, chunk = 40000, 4000
half = np.arange(-2, 5)
sites = np.array([(i, j, k) for i in half for j in half for k in half
                  if (i + j + k) % 2 == 0]) * lattice / 2
gas_parts, fcc_parts = [], []
for _ in range(tracks // chunk):
    # Box of side 6 steps, 216 uniformly placed atoms, track through its axis.
    box = (rng.random((chunk, 216, 3)) - 0.5) * 6 * step
    in_slab = (box[..., 2] >= 0) & (box[..., 2] < step)
    gas_parts.append(tally(np.where(in_slab,
                                    np.hypot(box[..., 0], box[..., 1]), 1e3)))
    # fcc crystal, random starting point and random direction.
    start = rng.random((chunk, 3)) * lattice
    direction = rng.normal(size=(chunk, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    relative = sites[None] - start[:, None]
    along = np.einsum("nmi,ni->nm", relative, direction)
    across = np.sqrt(np.maximum((relative**2).sum(axis=2) - along**2, 0))
    fcc_parts.append(tally(np.where((along >= 0) & (along < step),
                                    across, 1e3)))
gas_counts, gas_losses, gas_p = [np.concatenate(a) for a in zip(*gas_parts)]
fcc_counts, fcc_losses, _ = [np.concatenate(a) for a in zip(*fcc_parts)]

u = rng.random((tracks, 3))
sampled_p = p_max * np.sqrt(np.arange(3) + u)
sampled_loss = np.interp(sampled_p, table_p, table_T).sum(axis=1)
for k in range(3):
    inside = np.floor((gas_p / p_max) ** 2) == k
    assert ks_2samp(gas_p[inside], sampled_p[:, k]).pvalue > 1e-4
for counts, losses in ((gas_counts, gas_losses), (fcc_counts, fcc_losses)):
    assert np.all(np.abs(counts.mean(axis=0) - 1) < 0.025)
    summed = losses.sum(axis=1)
    assert abs(summed.mean() - total) < 5 * summed.std() / np.sqrt(tracks)
assert abs(sampled_loss.mean() - total) < (
    5 * sampled_loss.std() / np.sqrt(tracks))

# Fluctuations: random medium versus exactly one atom per ring.
sd_random = np.sqrt((T_rule**2).mean(axis=1).sum())
sd_rule = np.sqrt(T_rule.var(axis=1).sum())
gas_sd = gas_losses.sum(axis=1).std()
fcc_sd = fcc_losses.sum(axis=1).std()
assert abs(gas_sd / sd_random - 1) < 0.05
assert abs(sampled_loss.std() / sd_rule - 1) < 0.05
shared_correlation = np.corrcoef(T_rule[0], T_rule[1])[0, 1]
gas_correlation = np.corrcoef(gas_losses[:, 0], gas_losses[:, 1])[0, 1]
assert abs(gas_correlation) < 0.025 and shared_correlation > 0.1

# Outer rings matter more for a slower ion.
slow = ring_losses(slow_energy)
share = mean_area[1:].sum() / total
slow_share = slow[1:].sum() / slow.sum()
assert slow_share > share

# Neglected effects.
tail = shell_loss(energy, reach, 6 * p_max)
later_ring1 = ring_losses(energy - mean_area[0])[1]
mass = mass_u * const.atomic_mass
bohr_speed = const.alpha * const.c
ion_speed = np.sqrt(2 * energy * const.e / mass)
electronic = (8 * np.pi * coulomb * bohr * Z ** (1 / 6) * Z * Z
              / (2 * Z ** (2 / 3)) ** 1.5 * ion_speed / bohr_speed
              * density * step)
ratio = temperature / debye_temperature
debye_integral = quad(lambda x: x / np.expm1(x) if x > 0 else 1.0,
                      0, 1 / ratio)[0]
thermal = 1e9 * np.sqrt(3 * const.hbar**2
                        / (mass * const.k * debye_temperature)
                        * (0.25 + ratio**2 * debye_integral))
wedge = reach * np.tan(np.radians(deflection[0])) / step

# Widest opening between <110> atom rows, found by a grid search.
rows = np.unique(np.round(np.column_stack(
    [(sites[:, 0] - sites[:, 1]) / np.sqrt(2), sites[:, 2]]), 9), axis=0)
gx, gy = np.meshgrid(np.linspace(-0.36, 0.36, 201) * lattice,
                     np.linspace(0, 1, 201) * lattice)
points = np.column_stack([gx.ravel(), gy.ravel()])
clearance = np.full(len(points), np.inf)
for row in rows:
    clearance = np.minimum(clearance, np.hypot(*(points - row).T))
centre = points[np.argmax(clearance)]
opening = clearance.max()
row_ring = np.floor((np.hypot(*(rows - centre).T) / p_max) ** 2)
channel_counts = [np.sum(row_ring == k) * step / (lattice / np.sqrt(2))
                  for k in range(3)]
assert opening > p_max and channel_counts[0] == 0


def triple(values, digits):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print(f"Lattice constant, rough input: {lattice:.3f} nm")
print(f"Ion energy: {energy/1000:.1f} keV; ion mass: {mass_u:.3f} u")
print(f"Atomic density: {density:.2f} atoms/nm^3")
print(f"Free path: {step:.4f} nm")
print(f"Ring outer radii k=0,1,2: "
      f"{triple(p_max*np.sqrt(np.arange(1, 4)), 4)} nm")
print(f"Rule at u=0.5, k=0,1,2: "
      f"{triple(p_max*np.sqrt(np.arange(3)+0.5), 4)} nm")
print(f"Screening length: {screen_length:.5f} nm")
print(f"Test angle, integral: {integral_angle:.6f} rad")
print(f"Test angle, trajectory: {orbit_angle:.6f} rad")
print(f"Tracks in each geometric count: {tracks}")
print(f"Atoms per ring, random medium: {triple(gas_counts.mean(axis=0), 3)}")
print(f"Atoms per ring, fcc: {triple(fcc_counts.mean(axis=0), 3)}")
print(f"Count variance, random medium: {triple(gas_counts.var(axis=0), 3)}")
print(f"Count variance, fcc: {triple(fcc_counts.var(axis=0), 3)}")
print(f"Mean loss per ring, area integral: {triple(mean_area, 3)} eV")
print(f"Mean loss per ring, sampling rule: {triple(mean_rule, 3)} eV")
print(f"Total mean loss per step: {total:.2f} eV")
print(f"Nuclear stopping within three rings: {total/step/1000:.4f} keV/nm")
print(f"Largest shift, 100 to 200 angle nodes: {shift:.1e} eV")
print(f"Total mean loss, random medium count: "
      f"{gas_losses.sum(axis=1).mean():.1f} eV, "
      f"standard error {gas_sd/np.sqrt(tracks):.1f} eV")
print(f"Total mean loss, fcc count: {fcc_losses.sum(axis=1).mean():.1f} eV, "
      f"standard error {fcc_sd/np.sqrt(tracks):.1f} eV")
print(f"Wrong linear rule, mean loss: {linear_loss:.1f} eV")
print(f"One atom in enlarged disc, mean loss: {diluted_loss:.1f} eV")
print(f"Loss standard deviation, random formula: {sd_random:.1f} eV")
print(f"Loss standard deviation, random count: {gas_sd:.1f} eV")
print(f"Loss standard deviation, rule formula: {sd_rule:.1f} eV")
print(f"Loss standard deviation, rule sampled: {sampled_loss.std():.1f} eV")
print(f"Loss standard deviation, fcc count: {fcc_sd:.1f} eV")
print(f"Ring 0-1 loss correlation, shared u: {shared_correlation:.3f}")
print(f"Ring 0-1 loss correlation, random count: {gas_correlation:.3f}")
print(f"Mean ion deflection per ring: {triple(deflection, 3)} degrees")
print(f"Outer-ring share of loss at {energy/1000:.0f} keV: {100*share:.2f} %")
print(f"Mean loss per ring at {slow_energy/1000:.0f} keV: "
      f"{triple(slow, 3)} eV")
print(f"Outer-ring share at {slow_energy/1000:.0f} keV: "
      f"{100*slow_share:.2f} %")
print(f"Neglected loss beyond third ring: {tail:.4f} eV per step")
print(f"Neglected electronic loss: {electronic:.1f} eV per step")
print(f"Ring 1 loss after mean primary loss: {later_ring1:.3f} eV")
print(f"Cylinder mismatch at outer edge / free path: {wedge:.3f}")
print(f"Temperature: {temperature:.0f} K; Debye temperature, rough: "
      f"{debye_temperature:.0f} K")
print(f"Thermal rms displacement, one axis: {thermal:.4f} nm")
print(f"Largest <110> channel clearance: {opening:.4f} nm")
print(f"Atoms per ring and step, line farthest from all rows: "
      f"{triple(channel_counts, 3)}")
print("success")
```

Running it gives:

```
Lattice constant, rough input: 0.352 nm
Ion energy: 5.0 keV; ion mass: 58.693 u
Atomic density: 91.71 atoms/nm^3
Free path: 0.2217 nm
Ring outer radii k=0,1,2: 0.1251, 0.1769, 0.2167 nm
Rule at u=0.5, k=0,1,2: 0.0885, 0.1532, 0.1978 nm
Screening length: 0.01089 nm
Test angle, integral: 0.020117 rad
Test angle, trajectory: 0.020117 rad
Tracks in each geometric count: 40000
Atoms per ring, random medium: 0.994, 1.011, 0.994
Atoms per ring, fcc: 1.000, 1.002, 1.001
Count variance, random medium: 0.992, 1.001, 0.992
Count variance, fcc: 0.196, 0.675, 0.640
Mean loss per ring, area integral: 350.268, 0.797, 0.052 eV
Mean loss per ring, sampling rule: 350.268, 0.797, 0.052 eV
Total mean loss per step: 351.12 eV
Nuclear stopping within three rings: 1.5834 keV/nm
Largest shift, 100 to 200 angle nodes: 3.3e-09 eV
Total mean loss, random medium count: 345.0 eV, standard error 4.3 eV
Total mean loss, fcc count: 344.7 eV, standard error 3.9 eV
Wrong linear rule, mean loss: 1129.6 eV
One atom in enlarged disc, mean loss: 117.0 eV
Loss standard deviation, random formula: 871.1 eV
Loss standard deviation, random count: 861.2 eV
Loss standard deviation, rule formula: 797.6 eV
Loss standard deviation, rule sampled: 786.5 eV
Loss standard deviation, fcc count: 787.8 eV
Ring 0-1 loss correlation, shared u: 0.853
Ring 0-1 loss correlation, random count: -0.004
Mean ion deflection per ring: 10.445, 0.658, 0.176 degrees
Outer-ring share of loss at 5 keV: 0.24 %
Mean loss per ring at 1 keV: 186.433, 3.174, 0.243 eV
Outer-ring share at 1 keV: 1.80 %
Neglected loss beyond third ring: 0.0104 eV per step
Neglected electronic loss: 39.4 eV per step
Ring 1 loss after mean primary loss: 0.853 eV
Cylinder mismatch at outer edge / free path: 0.180
Temperature: 300 K; Debye temperature, rough: 450 K
Thermal rms displacement, one axis: 0.0062 nm
Largest <110> channel clearance: 0.1320 nm
Atoms per ring and step, line farthest from all rows: 0.000, 2.673, 0.000
success
```
